# The gap mode of a heavy substitutional atom in a diatomic chain: verification in Python

```python
"""
Result under test: a harmonic chain with alternating masses m and 2m and equal
springs K, in which one light atom is replaced by an atom of mass 2m, has exactly
one localized mode, in the gap, at omega^2 = 1.5 K/m. Its amplitude changes by
the factor -1/2 per unit cell away from the defect.
Symbols: x = m omega^2 / K; lam = amplitude factor per cell; site 0 = defect.
The program also sizes effects that the model neglects.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from pyscf.data.elements import MASSES


def ring_modes(cells, light, heavy, defect, spring=1.0, local_factor=1.0):
    """Squared frequencies and mass-weighted modes of a ring with one defect."""
    n = 2 * cells
    mass = np.where(np.arange(n) % 2 == 0, light, heavy).astype(float)
    mass[0] = defect
    bonds = np.full(n, float(spring))
    bonds[0] *= local_factor
    bonds[-1] *= local_factor
    force = np.zeros((n, n))
    for i in range(n):
        j = (i + 1) % n
        force[i, i] += bonds[i]
        force[j, j] += bonds[i]
        force[i, j] -= bonds[i]
        force[j, i] -= bonds[i]
    values, vectors = np.linalg.eigh(force / np.sqrt(np.outer(mass, mass)))
    return values, vectors, mass


def gap_modes(values, light, heavy, spring=1.0):
    low, high = 2 * spring / heavy, 2 * spring / light
    margin = 1e-6 * (high - low)
    return np.where((values > low + margin) & (values < high - margin))[0]


def green_root(dim, length):
    """Gap mode of the scalar lattice in dim dimensions from a wavevector sum."""
    c = 2 * np.cos(2 * np.pi * np.arange(length) / length)
    f = c
    for _ in range(dim - 1):
        f = np.add.outer(f, c)
    z = 2 * dim

    def condition(x):
        green = np.mean((z - 2 * x) / ((z - x) * (z - 2 * x) - f**2))
        return x * green - 1
    return brentq(condition, 1.001 * dim, 1.9 * dim, xtol=1e-13)


# Perfect chain: band edges by diagonalization
perfect, _, _ = ring_modes(100, 1, 2, 1)
acoustic_top = perfect[perfect < 1.5].max()
optical_bottom = perfect[perfect > 1.5].min()
optical_top = perfect.max()
assert np.allclose([acoustic_top, optical_bottom, optical_top], [1, 2, 3], atol=1e-9)

# Defect chain: one gap mode, none above the bands
values, vectors, mass = ring_modes(100, 1, 2, 2)
found = gap_modes(values, 1, 2)
assert len(found) == 1 and values.max() < 3
x_gap = values[found[0]]
assert abs(x_gap - 1.5) < 1e-10

# Shape of the mode against the geometric pattern, on both sides
weighted = vectors[:, found[0]]
shape = weighted / np.sqrt(mass)
shape = shape / shape[0]
for site in range(1, 21):
    predicted = (-0.5) ** ((site + 1) // 2)
    assert abs(shape[site] - predicted) < 1e-9
    assert abs(shape[-site] - predicted) < 1e-9
decay = shape[4] / shape[2]
share = weighted**2
effective_mass = np.sum(mass * shape**2)
assert abs(share[0] - 0.5) < 1e-9 and abs(share[1] - 0.125) < 1e-9
assert abs(effective_mass - 4) < 1e-9

# Symbolic elimination of the decay factor: all candidate roots
xs, lam = sp.symbols("x lam")
at_defect = 2 * (1 - xs)**2 - 1 - lam
in_bulk = (2 - xs) * (2 - 2 * xs) * lam - (1 + lam)**2
roots = set(sp.roots(sp.Poly(sp.resultant(at_defect, in_bulk, lam), xs)))
assert roots == {sp.Integer(0), sp.Integer(1), sp.Rational(3, 2)}
localized = [r for r in roots if abs(2 * (1 - r)**2 - 1) < 1]
assert localized == [sp.Rational(3, 2)]

# Wavevector sum in one dimension, and its closed form at several gap points
x_green = green_root(1, 400)
assert abs(x_green - 1.5) < 1e-10
theta = 2 * np.pi * np.arange(2000) / 2000
for x in (1.2, 1.5, 1.8):
    summed = np.mean((2 - 2*x) / ((2 - x) * (2 - 2*x) - 2 - 2*np.cos(theta)))
    closed = np.sqrt((2*x - 2) / ((2 - x) * (4 + (2 - x) * (2*x - 2))))
    assert abs(summed - closed) < 1e-10

# Three-dimensional scalar lattice: wavevector sum against diagonalization
side = 10
one = np.eye(side)
lap = 2 * one - np.roll(one, 1, axis=0) - np.roll(one, -1, axis=0)
cube = (np.kron(np.kron(lap, one), one) + np.kron(np.kron(one, lap), one)
        + np.kron(np.kron(one, one), lap))
parity = np.indices((side, side, side)).sum(axis=0).ravel() % 2
cube_mass = 1.0 + parity
cube_mass[0] = 2.0
cube_values = np.linalg.eigvalsh(cube / np.sqrt(np.outer(cube_mass, cube_mass)))
cube_gap = cube_values[(cube_values > 3 + 1e-6) & (cube_values < 6 - 1e-6)]
assert len(cube_gap) == 1
assert abs(cube_gap[0] - green_root(3, side)) < 1e-8
x_cube = green_root(3, 60)
assert abs(x_cube - green_root(3, 40)) < 1e-5

# Worked example: round parameters in the rough regime of gallium phosphide
unit = const.atomic_mass
light_u, heavy_u, spring = 31.0, 62.0, 100.0
light = light_u * unit


def terahertz(omega_squared):
    return np.sqrt(omega_squared) / (2 * np.pi) / 1e12


scale = spring / light
nu_gap = terahertz(x_gap * scale)
energy_mev = const.h * nu_gap * 1e12 / const.e * 1e3

# Real atomic masses of gallium and phosphorus
ga, ph = MASSES[31], MASSES[15]
real_values, _, _ = ring_modes(100, ph, ga, ga)
real_gap = gap_modes(real_values, ph, ga)
assert len(real_gap) == 1
nu_real = terahertz(real_values[real_gap[0]] * spring / unit)

# Changed springs at the defect
spring_results = []
for factor in (0.8, 1.2):
    vals, vecs, _ = ring_modes(100, 1, 2, 2, local_factor=factor)
    inside = gap_modes(vals, 1, 2)
    even = inside[np.argmax(vecs[0, inside]**2)]
    others = [terahertz(vals[i] * scale) for i in inside if i != even]
    spring_results.append((factor, terahertz(vals[even] * scale), others))

# Thermal spread of a defect bond and softening of a Morse bond
temperature, morse = 300.0, 15e9
moving = values > 1e-9
omega = np.sqrt(values[moving] * scale)
stretch = vectors[1, moving] / np.sqrt(mass[1]) - vectors[0, moving] / np.sqrt(mass[0])
thermal = 1 / np.tanh(const.hbar * omega / (2 * const.k * temperature))
spread = np.sqrt(np.sum(const.hbar / (2 * light * omega) * thermal * stretch**2))
softening = np.exp(-(morse * spread)**2)
nodes, weights = np.polynomial.hermite.hermgauss(40)
weights = weights / weights.sum()
q = np.sqrt(2) * morse * spread * nodes


def mean_force(c):
    return np.sum(weights * (np.exp(-(c + q)) - np.exp(-2 * (c + q))))


centre = brentq(mean_force, -0.5, 0.5, xtol=1e-14)
curvature = np.sum(weights * (2 * np.exp(-2 * (centre + q)) - np.exp(-(centre + q))))
assert abs(curvature - softening) < 1e-9

print(f"Acoustic band top, x = {acoustic_top:.6f} (no unit)")
print(f"Optical band bottom, x = {optical_bottom:.6f} (no unit)")
print(f"Optical band top, x = {optical_top:.6f} (no unit)")
print(f"Gap mode by diagonalization, x = {x_gap:.10f} (no unit)")
print(f"Gap mode by wavevector sum, x = {x_green:.10f} (no unit)")
print(f"Number of gap modes = {len(found)}")
print("Roots after elimination, x =", sorted(roots))
print(f"Amplitude factor per cell = {decay:.6f} (no unit)")
print("Amplitudes, sites 0 to 6 =", " ".join(f"{a:.4f}" for a in shape[:7]))
print(f"Energy share of defect = {share[0]:.4f} (no unit)")
print(f"Energy share of each heavy neighbour = {share[1]:.4f} (no unit)")
print(f"Effective mass of mode = {effective_mass:.4f} m")
print(f"Light mass = {light_u:.1f} u")
print(f"Heavy and defect mass = {heavy_u:.1f} u")
print(f"Spring constant = {spring:.1f} N/m")
print(f"Acoustic top = {terahertz(acoustic_top * scale):.3f} THz")
print(f"Gap mode = {nu_gap:.3f} THz")
print(f"Gap mode quantum = {energy_mev:.2f} meV")
print(f"Optical bottom = {terahertz(optical_bottom * scale):.3f} THz")
print(f"Optical top = {terahertz(optical_top * scale):.3f} THz")
print(f"Atomic masses: Ga = {ga:.3f} u, P = {ph:.3f} u")
print(f"Mass ratio Ga/P = {ga / ph:.3f} (no unit)")
print(f"Gap mode with Ga and P masses = {nu_real:.3f} THz")
print(f"  change = {100 * (nu_real / nu_gap - 1):.2f} %")
for factor, nu, others in spring_results:
    print(f"Defect springs x {factor:.1f}: even gap mode = {nu:.3f} THz")
    print(f"  change = {100 * (nu / nu_gap - 1):.2f} %")
    print("  other gap modes (THz):", " ".join(f"{o:.3f}" for o in others) or "none")
print(f"Cubic scalar lattice: m omega^2/(3K) = {x_cube / 3:.4f} (no unit)")
print(f"  frequency at same band edges = {terahertz(x_cube / 3 * scale):.3f} THz")
print(f"  change = {100 * (np.sqrt(x_cube / 3 / x_gap) - 1):.2f} %")
print(f"Temperature = {temperature:.0f} K")
print(f"Rms stretch of defect bond in this finite ring = {spread * 1e12:.2f} pm")
print(f"Morse exponent (rough) = {morse * 1e-9:.1f} 1/nm")
print(f"Anharmonic change of spring = {100 * (softening - 1):.2f} %")
print(f"Frequency change from mean bond softening alone, without cubic coupling = {100 * (np.sqrt(softening) - 1):.2f} %")
print("PASS")
```

Running it gives:

```
Acoustic band top, x = 1.000000 (no unit)
Optical band bottom, x = 2.000000 (no unit)
Optical band top, x = 3.000000 (no unit)
Gap mode by diagonalization, x = 1.5000000000 (no unit)
Gap mode by wavevector sum, x = 1.5000000000 (no unit)
Number of gap modes = 1
Roots after elimination, x = [0, 1, 3/2]
Amplitude factor per cell = -0.500000 (no unit)
Amplitudes, sites 0 to 6 = 1.0000 -0.5000 -0.5000 0.2500 0.2500 -0.1250 -0.1250
Energy share of defect = 0.5000 (no unit)
Energy share of each heavy neighbour = 0.1250 (no unit)
Effective mass of mode = 4.0000 m
Light mass = 31.0 u
Heavy and defect mass = 62.0 u
Spring constant = 100.0 N/m
Acoustic top = 7.015 THz
Gap mode = 8.591 THz
Gap mode quantum = 35.53 meV
Optical bottom = 9.920 THz
Optical top = 12.150 THz
Atomic masses: Ga = 69.723 u, P = 30.974 u
Mass ratio Ga/P = 2.251 (no unit)
Gap mode with Ga and P masses = 8.169 THz
  change = -4.92 %
Defect springs x 0.8: even gap mode = 7.900 THz
  change = -8.04 %
  other gap modes (THz): none
Defect springs x 1.2: even gap mode = 9.171 THz
  change = 6.74 %
  other gap modes (THz): 7.072
Cubic scalar lattice: m omega^2/(3K) = 1.2819 (no unit)
  frequency at same band edges = 7.942 THz
  change = -7.56 %
Temperature = 300 K
Rms stretch of defect bond in this finite ring = 6.74 pm
Morse exponent (rough) = 15.0 1/nm
Anharmonic change of spring = -1.02 %
Frequency change from mean bond softening alone, without cubic coupling = -0.51 %
PASS
```
